# Hermite Gaussian expansion of Cartesian overlap distributions: recurrences and truncation: a numerical check

```python
# McMurchie-Davidson expansion of a Cartesian overlap distribution (SI units).
# Omega_ij(x) = (x-A)^i (x-B)^j exp(-a(x-A)^2 - b(x-B)^2) = sum_t E_t^{ij} Lam_t(x),
# Lam_t = (d/dP)^t exp(-p(x-P)^2) = lam_t(x-P) exp(-p(x-P)^2),
# p = a+b, mu = ab/p, P = (aA+bB)/p, K = exp(-mu(A-B)^2), XPA = P-A, XPB = P-B.
# Under test:  E_0^{00} = K,
#   E_t^{i+1,j} = E_{t-1}/(2p) + XPA E_t + (t+1) E_{t+1}   (XPB when j is raised),
#   E_t^{ij} = 0 for t > i+j,  E_{i+j}^{ij} = K/(2p)^(i+j),
#   E_t^{ij} = int lam_t Omega dx / ((2p)^t t! sqrt(pi/p)),  int Omega dx = E_0 sqrt(pi/p).
import math
import numpy as np
import sympy as sp
from scipy.special import eval_hermite
from scipy.constants import physical_constants
from pyscf import gto

bohr = physical_constants['Bohr radius'][0]

def raise_index(E, X, p):
    g = lambda t: E[t] if 0 <= t < len(E) else 0
    return [g(t-1)/(2*p) + X*g(t) + (t+1)*g(t+1) for t in range(len(E)+1)]

def recurrence(i, j, p, XPA, XPB, K, i_first=True):
    E = [K]
    seq = [XPA]*i + [XPB]*j
    for X in (seq if i_first else seq[::-1]):
        E = raise_index(E, X, p)
    return E

def E_num(i, j, a, b, A, B):
    p = a + b
    P = (a*A + b*B)/p
    return recurrence(i, j, p, P-A, P-B, math.exp(-a*b/p*(A-B)**2))

# ---- symbolic tests ----
x, y, Ps, As, Bs, XA, XB = sp.symbols('x y P A B XA XB', real=True)
ps, as_, bs = sp.symbols('p a b', positive=True)
Pc = (as_*As + bs*Bs)/(as_ + bs)
assert sp.simplify(as_*(x-As)**2 + bs*(x-Bs)**2 - (as_+bs)*(x-Pc)**2
                   - as_*bs/(as_+bs)*(As-Bs)**2) == 0
assert sp.simplify(Pc - As + bs/(as_+bs)*(As-Bs)) == 0
assert sp.simplify(Pc - Bs - as_/(as_+bs)*(As-Bs)) == 0

lam = []
deriv = sp.exp(-ps*(x-Ps)**2)
for t in range(9):   # lam_t from the definition by differentiation
    poly = sp.expand(deriv.subs(x, y+Ps)*sp.exp(ps*y**2))
    assert not poly.has(sp.exp) and poly.free_symbols <= {y, ps}
    lam.append(poly)
    deriv = sp.diff(deriv, Ps)
for t in range(9):
    Pl = sp.Poly(lam[t], y)
    assert Pl.degree() == t and sp.expand(Pl.LC() - (2*ps)**t) == 0
    assert sp.expand(lam[t].subs(y, -y) - (-1)**t*lam[t]) == 0
    assert sp.expand(lam[t] - ps**sp.Rational(t, 2)*sp.hermite(t, sp.sqrt(ps)*y)) == 0
    if t < 8:
        lower = t*lam[t-1] if t > 0 else 0
        assert sp.expand(y*lam[t] - lam[t+1]/(2*ps) - lower) == 0

def coeffs(expr, n):
    c = sp.Poly(expr, y).all_coeffs()[::-1]
    return c + [0]*(n - len(c))

for i in range(4):
    for j in range(4):   # match powers of y, with two surplus Hermite Gaussians
        n = i + j + 3
        M = sp.Matrix([coeffs(lam[t], n) for t in range(n)]).T
        rhs = sp.Matrix(coeffs(sp.expand((y+XA)**i*(y+XB)**j), n))
        sol = [sp.expand(s) for s in M.LUsolve(rhs)]
        for first in (True, False):
            rec = recurrence(i, j, ps, XA, XB, sp.Integer(1), first)
            assert all(sp.expand(sol[t] - rec[t]) == 0 for t in range(i+j+1))
        assert sol[i+j+1] == 0 and sol[i+j+2] == 0
        assert sp.expand(sol[i+j] - 1/(2*ps)**(i+j)) == 0
        if i + j > 0:
            assert sp.expand(sol[i+j-1] - (i*XA + j*XB)/(2*ps)**(i+j-1)) == 0

# ---- quadrature tests (uniform grid, exponentially convergent for Gaussians) ----
def lam_num(t, p, yy):
    return p**(t/2)*eval_hermite(t, np.sqrt(p)*yy)

def project(t, i, j, a, b, A, B, centre=None):
    """Projected coefficient and the size of the integrand (rounding scale)."""
    p = a + b
    P = (a*A + b*B)/p
    C = P if centre is None else centre
    xs = P + np.linspace(-12, 12, 1201)/np.sqrt(p)
    f = lam_num(t, p, xs-C)*(xs-A)**i*(xs-B)**j*np.exp(-a*(xs-A)**2 - b*(xs-B)**2)
    w = (xs[-1]-xs[0])/1200/((2*p)**t*math.factorial(t)*math.sqrt(math.pi/p))
    return f.sum()*w, np.abs(f).sum()*w

TOL = 1e-11
for (a, b, A, B) in [(4e20, 1e20, 0.0, 1e-10), (0.7e20, 2.9e20, 0.6e-10, -0.85e-10),
                     (2e20, 3e20, 0.4e-10, 0.4e-10)]:
    for i in range(5):
        for j in range(5):
            E = E_num(i, j, a, b, A, B)
            for t in range(i+j+4):
                val, scale = project(t, i, j, a, b, A, B)
                ref = E[t] if t <= i+j else 0.0
                assert abs(val - ref) < TOL*scale
                if A == B and (i+j-t) % 2 == 1:
                    assert abs(val) < TOL*scale

pp = 5e20
ys = np.linspace(-12, 12, 1201)/np.sqrt(pp)
dy = (ys[-1]-ys[0])/1200
gauss = np.exp(-pp*ys**2)
q = np.polynomial.Polynomial([c*1e10**k for k, c in enumerate([0.3, -1.1, 0.7, 2.0, -0.4, 0.9])])
for t in range(8):
    f = q(ys)*lam_num(t, pp, ys)*gauss
    assert abs(f.sum() - (q.deriv(t)(ys)*gauss).sum()) < TOL*np.abs(f).sum()
    for s in range(8):
        f = lam_num(s, pp, ys)*lam_num(t, pp, ys)*gauss
        ref = (2*pp)**t*math.factorial(t)*math.sqrt(math.pi/pp) if s == t else 0.0
        assert abs(f.sum()*dy - ref) < TOL*np.abs(f).sum()*dy

# ---- three-dimensional overlaps against PySCF ----
def cart(l):
    return [(lx, ly, l-lx-ly) for lx in range(l, -1, -1) for ly in range(l-lx, -1, -1)]

def overlap3(la, lb, a, b, RA, RB):
    s = (math.pi/(a+b))**1.5
    for d in range(3):
        s *= E_num(la[d], lb[d], a, b, RA[d], RB[d])[0]
    return s

def norm_block(LA, LB, a, b, RA, RB):
    return np.array([[overlap3(u, v, a, b, RA, RB)
                      / math.sqrt(overlap3(u, u, a, a, RA, RA)*overlap3(v, v, b, b, RB, RB))
                      for v in cart(LB)] for u in cart(LA)])

def pyscf_block(LA, LB, a, b, RA, RB):
    mol = gto.M(atom=[['H1', tuple(r/bohr for r in RA)], ['H2', tuple(r/bohr for r in RB)]],
                basis={'H1': [[LA, [a*bohr**2, 1.0]]], 'H2': [[LB, [b*bohr**2, 1.0]]]},
                unit='Bohr', cart=True, verbose=0)
    S = mol.intor('int1e_ovlp_cart')
    d = np.sqrt(np.diag(S))
    n = len(cart(LA))
    return (S/np.outer(d, d))[:n, n:]

geo = (3, 2, 2.3e20, 1.4e20, (0.1e-10, -0.3e-10, 0.2e-10), (0.7e-10, 0.4e-10, -0.6e-10))
dev = np.abs(norm_block(*geo) - pyscf_block(*geo)).max()
assert dev < 1e-11

# ---- worked example ----
a, b, A, B = 4e20, 1e20, 0.0, 1e-10
p = a + b; mu = a*b/p; P = (a*A + b*B)/p; K = math.exp(-mu*(A-B)**2)
print(f"a = {a:.4e} m^-2, b = {b:.4e} m^-2, A = {A:.4e} m, B = {B:.4e} m")
print(f"p = {p:.4e} m^-2, mu = {mu:.4e} m^-2, 1/(2p) = {1/(2*p):.4e} m^2")
print(f"P = {P:.4e} m, XPA = {P-A:.4e} m, XPB = {P-B:.4e} m")
print(f"mu XAB^2 = {mu*(A-B)**2:.4f}, K = E_0^00 = {K:.6f}")
for (i, j) in [(1, 0), (2, 0), (2, 1)]:
    for t, e in enumerate(E_num(i, j, a, b, A, B)):
        print(f"E_{t}^{i}{j} = {e:.6e} m^{i+j+t}, divided by K: {e/K:.4e} m^{i+j+t}")
E21 = E_num(2, 1, a, b, A, B)
for t in range(4):
    val, scale = project(t, 2, 1, a, b, A, B)
    assert abs(val/E21[t] - 1) < 1e-10
    print(f"quadrature E_{t}^21 = {val:.6e} m^{3+t}")
worst = max(abs(v)/s for v, s in (project(t, 2, 1, a, b, A, B) for t in (4, 5, 6)))
assert worst < TOL
print(f"max |E_t^21| / integrand size, t = 4,5,6 (quadrature) = {worst:.0e}")

x0 = 0.5e-10
print(f"x0 = {x0:.4e} m, x0-P = {x0-P:.4e} m, exp(-p(x0-P)^2) = {math.exp(-p*(x0-P)**2):.6f}")
total = 0.0
for t in range(4):
    L = float(lam[t].subs({ps: p, y: x0-P}))*math.exp(-p*(x0-P)**2)
    total += E21[t]*L
    print(f"Lam_{t}(x0) = {L:.6e} m^-{t}, E_{t}^21 Lam_{t} = {E21[t]*L:.6e} m^3")
direct = (x0-A)**2*(x0-B)*math.exp(-a*(x0-A)**2 - b*(x0-B)**2)
assert abs(total/direct - 1) < 1e-12
print(f"sum = {total:.6e} m^3, direct Omega_21(x0) = {direct:.6e} m^3")

for t in range(8):   # expansion centre moved to A: the series does not terminate
    val, scale = project(t, 0, 0, a, b, A, B, centre=A)
    taylor = K*(P-A)**t/math.factorial(t)
    assert abs(val - taylor) < TOL*scale and abs(val) > 1e3*TOL*scale
    if t == 4:
        print(f"Omega_00 about A, t=4: quadrature {val:.6e} m^4, K XPA^4/4! = {taylor:.6e} m^4")

RA, RB = (A, 0.0, 0.0), (B, 0.0, 0.0)
u, v = (2, 0, 0), (1, 0, 0)
SAB = overlap3(u, v, a, b, RA, RB)
SAA = overlap3(u, u, a, a, RA, RA)
SBB = overlap3(v, v, b, b, RB, RB)
Sn = SAB/math.sqrt(SAA*SBB)
Sref = pyscf_block(2, 1, a, b, RA, RB)[0, 0]
assert abs(Sn - Sref) < 1e-11
print(f"sqrt(pi/p) = {math.sqrt(math.pi/p):.6e} m, (pi/p)^(3/2) = {(math.pi/p)**1.5:.6e} m^3")
print(f"1D overlap of Omega_21 = {E21[0]*math.sqrt(math.pi/p):.6e} m^4")
print(f"3D overlap S_AB = {SAB:.6e} m^6")
print(f"self overlaps S_AA = {SAA:.6e} m^7, S_BB = {SBB:.6e} m^5")
print(f"normalised overlap = {Sn:.6f}, PySCF = {Sref:.6f}")
print(f"max deviation from PySCF, f-d block of 60 overlaps = {dev:.0e}")
print(f"Bohr radius = {bohr:.6e} m, E_0^21 = {E21[0]/bohr**3:.6f} bohr^3")
print("done: every assertion held")
```

Output:

```
a = 4.0000e+20 m^-2, b = 1.0000e+20 m^-2, A = 0.0000e+00 m, B = 1.0000e-10 m
p = 5.0000e+20 m^-2, mu = 8.0000e+19 m^-2, 1/(2p) = 1.0000e-21 m^2
P = 2.0000e-11 m, XPA = 2.0000e-11 m, XPB = -8.0000e-11 m
mu XAB^2 = 0.8000, K = E_0^00 = 0.449329
E_0^10 = 8.986579e-12 m^1, divided by K: 2.0000e-11 m^1
E_1^10 = 4.493290e-22 m^2, divided by K: 1.0000e-21 m^2
E_0^20 = 6.290605e-22 m^2, divided by K: 1.4000e-21 m^2
E_1^20 = 1.797316e-32 m^3, divided by K: 4.0000e-32 m^3
E_2^20 = 4.493290e-43 m^4, divided by K: 1.0000e-42 m^4
E_0^21 = -3.235169e-32 m^3, divided by K: -7.2000e-32 m^3
E_1^21 = 8.986579e-44 m^4, divided by K: 2.0000e-43 m^4
E_2^21 = -1.797316e-53 m^5, divided by K: -4.0000e-53 m^5
E_3^21 = 4.493290e-64 m^6, divided by K: 1.0000e-63 m^6
quadrature E_0^21 = -3.235169e-32 m^3
quadrature E_1^21 = 8.986579e-44 m^4
quadrature E_2^21 = -1.797316e-53 m^5
quadrature E_3^21 = 4.493290e-64 m^6
max |E_t^21| / integrand size, t = 4,5,6 (quadrature) = 6e-16
x0 = 5.0000e-11 m, x0-P = 3.0000e-11 m, exp(-p(x0-P)^2) = 0.637628
Lam_0(x0) = 6.376282e-01 m^-0, E_0^21 Lam_0 = -2.062835e-32 m^3
Lam_1(x0) = 1.912884e+10 m^-1, E_1^21 Lam_1 = 1.719029e-33 m^3
Lam_2(x0) = -6.376282e+19 m^-2, E_2^21 Lam_2 = 1.146019e-33 m^3
Lam_3(x0) = -4.017057e+31 m^-3, E_3^21 Lam_3 = -1.804980e-32 m^3
sum = -3.581310e-32 m^3, direct Omega_21(x0) = -3.581310e-32 m^3
Omega_00 about A, t=4: quadrature 2.995526e-45 m^4, K XPA^4/4! = 2.995526e-45 m^4
sqrt(pi/p) = 7.926655e-11 m, (pi/p)^(3/2) = 4.980464e-31 m^3
1D overlap of Omega_21 = -2.564406e-42 m^4
3D overlap S_AB = -1.611264e-62 m^6
self overlaps S_AA = 2.883840e-73 m^7, S_BB = 4.921753e-51 m^5
normalised overlap = -0.427682, PySCF = -0.427682
max deviation from PySCF, f-d block of 60 overlaps = 1e-16
Bohr radius = 5.291772e-11 m, E_0^21 = -0.218320 bohr^3
done: every assertion held
```
